Interstitial Excess Across an Oxidising Silicon Membrane: Two Derivations

## First half: the ratio from diffusion and flux balance

A thin silicon membrane lies in a furnace with one face exposed to oxygen. As the oxide grows, most of the silicon atoms it consumes end up in the oxide, but a small share enters the crystal as self-interstitials, that is, silicon atoms that sit between the lattice sites. They wander through the membrane, and some reach the other face, where they can disappear by joining the crystal surface. Dopants that diffuse with the help of interstitials move faster wherever interstitials are in excess. A dopant layer near the back face therefore responds to an oxidation that takes place at the front. How much of the front excess arrives at the back?

Let z be the depth, with the oxidising face at z = 0 and the back face at z = L. The membrane is much wider than it is thick and is oxidised uniformly, so that the concentration depends on z and on the time t alone. Let C be the number of interstitials per volume and C∗ its value in thermal equilibrium, which is the same at every depth because the temperature and the material are uniform. The quantity that matters is the excess

u = C − C∗.

The flux J is the number of interstitials that cross unit area per unit time, counted as positive towards the back. It follows the diffusion law with a constant diffusivity D:

J = −D ∂C/∂z = −D ∂u/∂z.   (1)

The second form holds because C∗ does not vary with z. Lengths are in cm and times in s in the formulas with numbers, so D is in cm²/s.

**The law at the back face.** The surface captures interstitials at a rate proportional to their number next to it. Write this rate per area as s C(L). Since C is a number per volume, s has the unit of a velocity, and it is called the surface recombination velocity. The surface also emits interstitials thermally. Assume that the emission does not depend on C. Its value is then fixed by equilibrium: when C = C∗, capture and emission must cancel, so the emission rate per area is s C∗. The net loss is

s C(L) − s C∗ = s u(L).   (2)

This is why the excess, and not the total concentration, will appear in the result. The law assumes that s is constant, which requires that the sites at which interstitials are captured do not fill up or change as the excess grows.

**The law at the front face.** Oxidation injects interstitials at the rate G per area and time. The same face also captures and emits them as any surface does, with its own recombination velocity s_f. The net flux that enters the crystal is therefore

J(0) = G − s_f u(0).   (3)

**Inside the membrane.** Consider a slice between z and z + dz. Per unit area it gains J(z) and loses J(z + dz) per unit time, and it contains C dz interstitials. Suppose that nothing in the bulk creates or destroys interstitials on balance. Then

∂C/∂t dz = J(z) − J(z + dz) = −(∂J/∂z) dz.

Dividing by dz, inserting (1), and using the fact that C∗ is constant in time gives

∂u/∂t = D ∂²u/∂z².   (4)

In the steady state the left side is zero. Then ∂J/∂z = 0, so the flux has one value J at every depth, and u is a straight line. Integrating (1) from the front to the back gives

u(0) − u(L) = J L/D.   (5)

The flux that arrives at the back must equal the net loss there, because nothing can accumulate on the surface in the steady state:

J = s u(L).   (6)

Insert (6) into (5) and move u(L) to the right:

u(0) = u(L) + (sL/D) u(L) = u(L) (1 + sL/D).

If u(0) is not zero, division gives the ratio R of the back excess to the front excess:

R = u(L)/u(0) = 1/(1 + sL/D).   (7)

It is convenient to write h = sL/D for the pure number in the denominator, so that R = 1/(1 + h).

**What the result says.** Equations (5) and (6) can be read as two resistances in series. The crystal needs a difference in excess of J L/D to carry the flux J, and the back face needs an excess of J/s to absorb it. The ratio is the share of the total that falls on the surface:

R = (1/s)/(1/s + L/D).

There is also a geometrical reading. With (5) written for a general depth and (6) used for u(L), the profile is

u(z) = u(L) + J (L − z)/D = (J/D)(L + D/s − z).

Continued beyond the crystal, the straight line would reach zero at a distance D/s behind the back face. The length D/s thus measures how well the face absorbs: a short length belongs to a strong absorber. The ratio compares D/s with L + D/s.

When L is much smaller than D/s, h is small and R approaches 1. The excess is then almost uniform, since the surface removes interstitials too slowly to build up a gradient. When L is much larger than D/s, R approaches 1/h = D/(sL). This approximation is too large by the fraction 1/h, because (1/h)(1 + h) = 1 + 1/h. It therefore needs h of about 10 or more to be good to a tenth.

For s = 0 the ratio is 1, but a steady state then requires s_f > 0. With no loss at either face, every injected interstitial would stay, and u would rise without limit.

**The front level.** The ratio leaves the size of the excess open. That size follows from the front balance. From (6) and (7), the flux through the membrane is J = s u(0)/(1 + h). Insert this into (3):

G = s_f u(0) + s u(0)/(1 + h),

and hence

u(0) = G / [s_f + s/(1 + h)].   (8)

Both G and s_f enter (8), and neither enters (7). A faster oxidation at the same D, s and L raises both excesses by the same factor. The total concentrations behave differently. Their ratio is

C(L)/C(0) = [C∗ + u(L)]/[C∗ + u(0)],

which does depend on G. For very weak injection it tends to 1, whatever the value of h.

**A membrane of 30 µm.** Take dry oxidation near 1100 °C, with rough typical magnitudes: D = 1×10⁻⁵ cm²/s, C∗ = 5×10¹² cm⁻³, and s = s_f = 1×10⁻² cm/s. With L = 30 µm = 3×10⁻³ cm,

h = (1×10⁻²)(3×10⁻³)/(1×10⁻⁵) = 3.0,

R = 1/(1 + 3.0) = 0.25.

The absorption length D/s is 10 µm, and the geometrical reading gives the same value, 10/(30 + 10) = 0.25.

To find the level, let the oxide grow at 100 nm/h, which is 2.78×10⁻⁹ cm/s. With about 2.2×10²² SiO₂ units per cm³ of oxide, each holding one silicon atom, and an injected share of 0.20 %,

G = 0.0020 × 2.2×10²² × 2.78×10⁻⁹ = 1.22×10¹¹ cm⁻² s⁻¹.

The denominator of (8) is 1.0×10⁻² + 1.0×10⁻²/4 = 1.25×10⁻² cm/s. Therefore

u(0) = 1.22×10¹¹/1.25×10⁻² = 9.8×10¹² cm⁻³,

u(L) = 0.25 u(0) = 2.4×10¹² cm⁻³.

Relative to equilibrium, the total concentration is C(0)/C∗ = 2.96 at the front and C(L)/C∗ = 1.49 at the back. The ratio of the total concentrations is 0.50, twice the ratio of the excesses. Equation (7) would be badly wrong if it were applied to C instead of u.

The fluxes show where the interstitials go. The front face takes back s_f u(0) = 9.8×10¹⁰ cm⁻² s⁻¹, and 2.4×10¹⁰ cm⁻² s⁻¹ crosses the membrane. One fifth of the injected interstitials therefore ends at the back face. This fifth is a share of the injected flux and must not be confused with the ratio of one quarter between the excesses.

**How soon the steady state is reached.** Let w be the difference between the actual excess and its steady value. It obeys (4), and since G has the same value in both, G drops out of its boundary conditions. Look for solutions of the form w = φ(z) exp(−t/τ). Equation (4) gives

D φ'' = −φ/τ,

and the balances at the two faces give

D φ'(0) = s_f φ(0),   D φ'(L) = −s φ(L).   (9)

To see that τ is positive, multiply the first of these three equations by φ and integrate over the membrane. Integration by parts and (9) turn the left side into −s φ(L)² − s_f φ(0)² − D∫φ'² dz. Hence

(1/τ) ∫φ² dz = D∫φ'² dz + s φ(L)² + s_f φ(0)².

The right side is positive if at least one face absorbs, since φ' = 0 everywhere would make φ a nonzero constant at that face. Every such deviation therefore decays. Define the positive number x by 1/τ = D x²/L². Then φ'' = −(x/L)² φ, and with h_f = s_f L/D the solution that has φ(0) = 1 and obeys the front condition is

φ = cos(xz/L) + (h_f/x) sin(xz/L).   (10)

The back condition, multiplied by L/D, reads

−x sin x + h_f cos x = −h [cos x + (h_f/x) sin x].

Multiply by −x and collect the sines on the left and the cosines on the right:

(x² − h_f h) sin x = x (h_f + h) cos x.   (11)

For h = h_f = 3 the smallest positive root is x = 1.98. With L²/D = 0.90 s, the slowest deviation has

τ = 0.90 s/1.98² = 0.23 s.

The ratio is not yet close to its final value after one such time. If the membrane starts in equilibrium and G is switched on, the ratio of the excesses at t = τ is 0.12, about half of 0.25. Equation (10) shows why the back lags. For h_f = 3 and the root with more digits, x = 1.9765, it gives φ(L) = −0.39 + 1.39 = 1.00, the same as φ(0). In this slowest mode both faces lack the same absolute amount, and that amount is a larger fraction of the smaller back excess.

Oxide growth slows down over times far longer than 0.23 s. The excess can then follow the slowly changing G, and (7) holds at each moment to a good approximation. Immobile impurities that trap and release interstitials lengthen the approach, since the traps must fill first. If trapped interstitials greatly outnumber mobile ones, the approach can take far longer than 0.23 s, and (7) must not be used before it is complete. They do not alter the final ratio: once their occupation is steady, they capture as many interstitials as they release, and no net source or sink remains in (4).

**Reading the result backwards.** If R is known, for instance from the response of dopants at the two faces, (7) gives

s/D = (1/R − 1)/L = (1 − R)/(R L).

At fixed L and D, a small relative error in R produces a relative error in s that follows from the logarithmic derivative

d ln s/d ln R = −R/(1 − R) − 1 = −1/(1 − R).

At R = 0.25 the factor is −1.33, so an R that is too high by 3 % gives an s that is too low by about 4 %. As R approaches 1 the factor grows without limit. A membrane much thinner than D/s is therefore a poor instrument for measuring s, although it carries the front excess to the back almost undiminished.

## Second half: the ratio as a probability, and what each derivation assumes

The first half considered a membrane of thickness L with interstitial diffusivity D. Interstitials are injected at the front face, z = 0, at the rate G per area. The front and back faces remove the excess u = C − C∗ over the equilibrium concentration C∗ with the recombination velocities s_f and s. Without net bulk reactions, the steady excesses obey R = u(L)/u(0) = 1/(1 + h), where h = sL/D. For L = 30 µm, D = 1×10⁻⁵ cm²/s and s = s_f = 1×10⁻² cm/s, h is 3 and R is 0.25. At the chosen injection rate the front concentration is C(0) = 2.96 C∗. Deviations from the steady state vary across the thickness with a number x, whose smallest value in the example is 1.98.

That derivation never followed a single interstitial. The second one does, and it explains why R has the form of a probability and why the front face has no influence on it.

**A walk between planes.** Divide the membrane into planes numbered j = 0, 1, …, N with the spacing d, so that L = Nd. An interstitial in one plane hops to each neighbouring plane at the rate Γ. In plane N it can hop only inwards, and it is captured by the back face at the rate ν. In plane 0 it can likewise hop only inwards, and it is captured by the front face at the rate ν_f.

These rates must be matched to D, s and s_f. If n_j is the number of interstitials per area in plane j, the concentration is n_j/d. The net flux from plane j to plane j + 1 is

Γ (n_j − n_(j+1)) = Γd (C_j − C_(j+1)) = −Γd² (C_(j+1) − C_j)/d.

Comparison with the diffusion law gives D = Γd². The capture rate per area at the back is ν n_N = νd C_N, so s = νd. In the same way, s_f = ν_f d.

**Why the excess can be treated as injected walkers.** The faces also emit interstitials thermally. Assume that the interstitials move and disappear independently of one another. The whole population can then be divided into two groups that do not affect each other: those emitted thermally, and those injected by oxidation. Without oxidation, the first group settles at the equilibrium concentration C∗ in every plane. The second group is therefore the excess. Its members are injected into plane 0 at the rate G per area, hop about, and are finally captured.

Let P_jk(t) be the probability that a walker which starts in plane k is in plane j after the time t, not yet captured. Its mean total time in plane j is

T_jk = ∫ P_jk(t) dt, integrated from t = 0 to infinity.

In the steady state, the walkers now in plane j were injected at all earlier times. Those injected between t and t + dt ago contribute G P_j0(t) dt per area. Summing over all t gives the excess number per area in plane j as G T_j0. The factor G and the plane spacing cancel in the ratio:

R = T_N0/T_00.   (12)

**Exchanging start and end.** The probabilities obey a set of linear rate equations, which in matrix form read

dP/dt = −K P.

An off-diagonal element of K is −Γ for neighbouring planes and zero otherwise. Hops forwards and backwards between two planes have the same rate, and captures appear only on the diagonal. K is therefore symmetric. If at least one face captures, every walker is eventually lost, because it can reach that face from any plane. Integrate the rate equation from t = 0, where P is the unit matrix 1, to infinity, where P is zero:

0 − 1 = −K T,   so   T = K⁻¹.

The inverse of a symmetric matrix is symmetric. Hence

T_N0 = T_0N.   (13)

A walker that starts at the front spends on average as much time in the back plane as a walker that starts at the back spends in the front plane.

Now consider a walker that starts in plane N. It spends no time in plane 0 until it first arrives there. Let p_N be the probability that it arrives before it is captured. On arrival it is in the same position as a walker that starts in plane 0, since the hops have no memory. From then on its mean time in plane 0 is T_00. Therefore

T_0N = p_N T_00.   (14)

Combining (12), (13) and (14) gives

R = T_0N/T_00 = p_N.   (15)

The ratio of the excesses is the probability that an interstitial which starts at the back face reaches the front face before it is captured. Up to that first arrival it cannot be captured by the front face, because front capture takes place from plane 0. This is why s_f cannot enter.

**The probability.** Let p_j be the same probability for a start in plane j. Then p_0 = 1. From an interior plane the first hop goes to either side with probability 1/2, so

p_j = (p_(j−1) + p_(j+1))/2.

This says that the differences between successive values are equal, and therefore p_j = 1 − cj with a constant c. From plane N the next event is a hop inwards with probability Γ/(Γ + ν), or a capture, after which the front can no longer be reached. Thus

p_N = Γ p_(N−1)/(Γ + ν).

Multiply by Γ + ν and subtract Γ p_N from both sides:

ν p_N = Γ (p_(N−1) − p_N) = Γc.

With p_N = 1 − cN this becomes ν − νcN = Γc, so c = ν/(Γ + Nν), and

p_N = 1 − Nν/(Γ + Nν) = Γ/(Γ + Nν) = 1/(1 + Nν/Γ).

Insert N = L/d, ν = s/d and Γ = D/d²:

Nν/Γ = (L/d)(s/d)(d²/D) = sL/D.

This is again R = 1/(1 + sL/D). The spacing d has cancelled, so the steady ratio does not require the hops to be short. In the example, one interstitial in four that starts at the back would reach the front before the back face captures it.

**Where the first derivation fails and the second continues: bulk sinks.** Suppose that defects in the crystal remove the excess at the rate k u per volume. The flux is then no longer the same at every depth, and the first derivation loses its central step. The walk merely gains one more way to end. The rate k is added to each diagonal element of K, which remains symmetric, and (15) still holds.

The probability now changes with depth in another way. For an interior plane,

(2Γ + k) p_j = Γ (p_(j−1) + p_(j+1)),

or Γ (p_(j−1) − 2p_j + p_(j+1)) = k p_j. For small d the left side becomes Γd² p'' = D p''. With the sink length λ, defined by λ² = D/k, this gives p'' = p/λ². In the back plane, capture and sinks together give Γ (p_(N−1) − p_N) = (ν + k) p_N. Multiply by d and let d go to zero. The sink term kd vanishes, and −D p'(L) = s p(L) remains.

With p(0) = 1, write p = cosh(z/λ) + B sinh(z/λ), and abbreviate ℓ = L/λ and σ = sλ/D. The condition at the back is

sinh ℓ + B cosh ℓ = −σ (cosh ℓ + B sinh ℓ),

so B = −(sinh ℓ + σ cosh ℓ)/(cosh ℓ + σ sinh ℓ). Put p(L) over this denominator. The terms with σ cancel, and cosh² ℓ − sinh² ℓ = 1 leaves

R = p(L) = 1/(cosh ℓ + σ sinh ℓ).   (16)

For small ℓ, use cosh ℓ ≈ 1 + ℓ²/2, sinh ℓ ≈ ℓ + ℓ³/6 and σ = h/ℓ. The denominator becomes 1 + h + ℓ²(1/2 + h/6). Relative to 1/(1 + h), the ratio falls by about

ℓ² (1/2 + h/6)/(1 + h).

For an assumed sink length of 100 µm, ℓ = 0.30, and the estimate is 0.09 × 1.0/4.0 = 2.25 %. Equation (16) gives 2.21 %. A fall of 10 % requires a sink length of 46 µm, so in this membrane the neglect of sinks is safe to a few per cent if λ is 100 µm or more.

**Where the second derivation fails and the first continues: vacancies.** An interstitial and a vacancy can annihilate each other. The chance that an interstitial survives then depends on the local number of vacancies, which itself depends on the other interstitials. The walkers are no longer independent. A conserved flux still exists, however, because each event removes one particle of each kind.

Let X = C/C∗, and let Y be the vacancy concentration C_V divided by its equilibrium value C_V∗. In the steady state the net annihilation rate per volume, r, satisfies

D C∗ X'' = r,   D_V C_V∗ Y'' = r.

Subtract the second equation from the first and divide by D C∗. With q = D_V C_V∗/(D C∗), the result is (X − qY)'' = 0. If the back face absorbs both species with s_V/D_V = s/D, then the combination

W = (X − 1) − q (Y − 1)

obeys the same equation and the same back condition as u did before. Hence W(L) = W(0)/(1 + h), whatever the annihilation rate. If annihilation is fast, it keeps X and Y in local equilibrium, XY = 1. Then Y − 1 = −(X − 1)/X, and

W = (X − 1)(1 + q/X).

Writing X₀ and X_L for the front and back values, this gives

R = [1/(1 + h)] (1 + q/X₀)/(1 + q/X_L).   (17)

For injection X₀ > X_L > 1, so the last factor is below 1 and vacancies reduce the ratio.

Take q = 0.30, a rough value, and hold the front at the level found before, with one more digit X₀ = 2.956. Then W(0) = 1.956 × 1.101 = 2.154 and W(L) = 0.539. The equation (X_L − 1)(1 + 0.30/X_L) = 0.539 becomes X_L² − 1.239 X_L − 0.30 = 0 after multiplication by X_L. Its positive root is 1.446, and R = 0.446/1.956 = 0.228. This is 8.8 % below 0.25.

For slower annihilation, write r = (D C∗/L²) κ (XY − 1), where κ compares annihilation with diffusion. With the same front values, X₀ = 2.96 and Y₀ = 1/X₀, numerical solution gives R = 0.241 for κ = 1, 0.233 for κ = 10 and 0.230 for κ = 100. These values lie between the simple result and the fast limit.

**The assumptions side by side.** The flux derivation needs a flux that is the same at every depth and a known loss law at the back. It does not need independent particles, and it even admits a nonlinear loss F(u(L)): the balance is then u(0) = u(L) + L F(u(L))/D, although the ratio now depends on the injection rate. The walk needs independent particles and equal hop rates in both directions. It does not need a uniform flux. Both need a back face whose properties change little during the settling time, and both treat the membrane as uniform along its surface.

This last assumption fails near the rim. A deviation that satisfies the face conditions of the first half without injection can fall off sideways as φ(z) exp(−xy/L), where y is the distance from the edge. Its second derivatives along z and y then cancel, as steady diffusion demands. The decay length is 30/1.98 = 15 µm. In a two-dimensional calculation for a membrane of half-width 150 µm, whose edge was assumed to be a perfect sink, the ratio was 0.250 at the centre and 0.210 at 30 µm from the edge. The second value is 16 % low.

**Beside a real membrane.** The values used for D, C∗, s and q are rough magnitudes for silicon near 1100 °C. The simple ratio depends on s and D only through s/D, and s can also change with the condition of the back surface. With L and D held fixed, halving s gives h = 1.5 and R = 0.40, while doubling it gives h = 6 and R = 0.14. A factor of two in D has the same effect in the opposite sense. Either change outweighs the corrections found above. Real silicon contains vacancies, which moves the ratio by up to about 9 % for the assumed q, equal s/D and local equilibrium XY = 1 at the front. If the front face holds the vacancies closer to their own equilibrium value, the shift can be larger. The receding front matters little: oxidation consumes 44 nm of silicon per hour, or 0.15 % of the thickness, and changes R from 0.2500 to 0.2503. The motion of the front relative to diffusion, measured by its speed times L/D, is 4×10⁻⁷. For a wide membrane in the steady state, the assumed values therefore give an R of about a quarter. Its uncertainty comes from s/D and, where vacancies matter, also from their own loss at the back face. The estimate with vacancies assumed equal s/D for both species. A back face that absorbs vacancies more strongly than this lowers R further, and the change need not be small: for κ = 100 and s_V/D_V ten times s/D, the same equations give R ≈ 0.15, about as large an effect as doubling s. A back face that absorbs no vacancies raises R slightly, to about 0.26. The value of a quarter therefore holds only while s_V/D_V is not far above s/D or annihilation is slow. The numerical output below lists the values behind the estimates made with equal s/D.

Computed results

```
temperature: 1100 C = 1373 K
membrane thickness L: 30 um
interstitial diffusivity D: 1.0e-05 cm2/s
equilibrium concentration C*: 5.0e+12 cm^-3
back recombination velocity s: 1.0e-02 cm/s
front recombination velocity s_f: 1.0e-02 cm/s
oxide growth rate: 100 nm/h
SiO2 units in oxide: 2.2e+22 cm^-3
Si atoms in silicon: 5.0e+22 cm^-3
injected share of oxidised Si: 0.20 %
injection rate G: 1.222e+11 cm^-2 s^-1
length D/s: 10.0 um
h = sL/D: 3.000 (no unit)
excess ratio, formula: 0.2500 (no unit)
excess ratio, time evolution: 0.2500 (no unit)
front excess u(0): 9.778e+12 cm^-3
back excess u(L): 2.444e+12 cm^-3
front supersaturation C(0)/C*: 2.956 (no unit)
back supersaturation C(L)/C*: 1.489 (no unit)
total concentration ratio C(L)/C(0): 0.5038 (no unit)
flux lost at front: 9.778e+10 cm^-2 s^-1
flux through membrane: 2.444e+10 cm^-2 s^-1
lowest root x: 1.9765 (no unit)
settling time: 0.230 s
excess ratio after one settling time: 0.1241 (no unit)
assumed sink length: 100 um
ratio with these sinks: 0.2445 (no unit)
drop by sinks, full formula: 2.21 %
drop by sinks, short-membrane formula: 2.25 %
sink length for a 10 % drop: 45.7 um
vacancy parameter q: 0.30 (no unit)
ratio with vacancies, kappa=1: 0.2415
ratio with vacancies, kappa=10: 0.2333
ratio with vacancies, kappa=100: 0.2297
ratio with vacancies, kappa=1000000: 0.2281
ratio, fast-recombination formula: 0.2281 (no unit)
drop by fast recombination: 8.8 %
half-width of 2D membrane: 150 um
lateral decay length L/x: 15.2 um
2D ratio at centre: 0.2500 (no unit)
2D ratio at distance L from edge: 0.2100 (no unit)
silicon consumed per hour: 44.0 nm
thinning per hour: 0.147 % of L
ratio after one hour of thinning: 0.2503 (no unit)
front speed times L/D: 3.67e-07 (no unit)
```
